\section*{Oxidation Parameters from a Quadratic Fit, and Why Narrow Data Fail}

\section{Nine films and three unknowns}

Nine wafers are oxidized for different times at one temperature, and the oxide thickness on each is measured. The films lie between 80 and 120 nm. A smooth growth curve fits the nine points with a scatter consistent with the gauge error. Do these data determine the constants of the growth law well enough to predict a film of 350 nm?

Let oxidant have concentration $C_s$ at the outer side of an oxide of thickness $x$ and $C_i$ at the reacting interface. In steady state the diffusion flux equals the reaction flux,
\begin{equation}
F=\frac{D(C_s-C_i)}{x}=kC_i .
\end{equation}
Substituting $C_i=F/k$ gives $F(x+D/k)=DC_s$. If unit volume of oxide consumes $n$ oxidant molecules, then
\begin{equation}
\frac{dx}{dt}=\frac Fn=\frac{B}{A+2x},\qquad
A=\frac{2D}{k},\quad B=\frac{2DC_s}{n}.
\end{equation}
Integrating $(A+2x)\,dx=B\,dt$ from thickness $x_0$ at $t=0$ gives
\begin{equation}
x^2+Ax=B(t+\tau),\qquad B\tau=x_0^2+Ax_0 .
\label{law}
\end{equation}
The offset $\tau$ is the time this law would need to grow the initial layer. Division by $B$ makes time a quadratic in thickness,
\begin{equation}
t=f(x)=c_0+c_1x+c_2x^2,
\end{equation}
with
\begin{equation}
B=\frac1{c_2},\qquad A=\frac{c_1}{c_2},\qquad \tau=-c_0 .
\label{recover}
\end{equation}
The model is nonlinear in its physical parameters but linear in the $c_k$, which suggests an ordinary polynomial fit.

\section{The error is in the wrong variable}

An ordinary fit assigns equal, independent errors to $t$. Here the clock is accurate and the gauge is not. Let the measured thickness be $x_i=x_i^*+\delta_i$, where $x_i^*$ is the true value and the $\delta_i$ are independent Gaussian errors of known standard deviation $\sigma$. Since $f$ is quadratic,
\begin{equation}
t_i=f(x_i-\delta_i)=f(x_i)-f'(x_i)\delta_i+c_2\delta_i^2 .
\end{equation}
To first order the residual $t_i-f(x_i)$ therefore has standard deviation
\begin{equation}
\sigma_{t,i}=f'(x_i)\sigma=(c_1+2c_2x_i)\sigma
=\frac{A+2x_i}{B}\,\sigma .
\label{sigmat}
\end{equation}
Thick films grow slowly, so a given thickness error corresponds to a longer time error. With $A=150$ nm, $\sigma_t$ rises by the factor $850/250=3.4$ between 50 and 350 nm. Equal weights would give the thick films too much influence.

Let row $i$ of $X$ be $(1,x_i,x_i^2)$ and let $W$ be diagonal with entries $1/\sigma_{t,i}^2$. For fixed weights, setting the derivative of $(t-Xc)^TW(t-Xc)$ to zero gives
\begin{equation}
X^TWX\,\hat c=X^TWt .
\label{normal}
\end{equation}
Write $M=X^TWX$. A residual vector $r$ shifts the estimate by $M^{-1}X^TWr$. Because $r$ has covariance $W^{-1}$,
\begin{equation}
\operatorname{Cov}(\hat c)
=M^{-1}X^TW\,W^{-1}\,WXM^{-1}=M^{-1}.
\label{cov}
\end{equation}

This is also the first-order covariance of a maximum-likelihood fit of thickness against time. To see this, differentiate $c_0+c_1x+c_2x^2=t$ with respect to $c_k$ at fixed $t$:
\begin{equation}
x^k+f'(x)\frac{\partial x}{\partial c_k}=0,
\qquad \frac{\partial x}{\partial c_k}=-\frac{x^k}{f'(x)} .
\end{equation}
The information matrix of the thickness data is then
\begin{equation}
\sum_i\frac1{\sigma^2}\frac{\partial x_i}{\partial c_j}
\frac{\partial x_i}{\partial c_k}
=\sum_i\frac{x_i^{j+k}}{[f'(x_i)\sigma]^2}=M_{jk}.
\end{equation}
To this order, nothing is lost by fitting time instead of thickness, provided the weights are those of Eq.~\eqref{sigmat}.

The weights depend on the unknown slope, so the fit is iterated. They stay fixed within each pass, which keeps every pass a linear problem. Letting them vary during the minimization would follow the thickness fit more closely, because $(t_i-f(x_i))/f'(x_i)$ is to first order the thickness residual, but it would make the problem nonlinear. For nine films with the small gauge errors used here the difference is below about a tenth of the statistical error. For numerical stability use $u=(x-x_m)/h$, where $x_m$ is the middle of the range and $h$ its half-width:
\begin{enumerate}
\item Fit $t=g_0+g_1u+g_2u^2$ with equal weights.
\item Compute $f'=(g_1+2g_2u)/h$ at each point, set the weights to $1/(f'\sigma)^2$, and refit until the coefficients settle.
\item Expand the powers of $u$ to recover
\begin{equation}
c_2=\frac{g_2}{h^2},\quad
c_1=\frac{g_1}{h}-\frac{2x_mg_2}{h^2},\quad
c_0=g_0-\frac{x_mg_1}{h}+\frac{x_m^2g_2}{h^2},
\end{equation}
and transform the covariance by the same linear map.
\end{enumerate}

The first-order treatment needs $\sigma\ll h$. Noise in the regressor widens the apparent spread of thicknesses. On average it adds $(N-1)\sigma^2$ to the sum of squares about the mean thickness, which is $\sum_i(x_i^*-x_m)^2$ without noise, and for an equally weighted straight line it lowers the fitted slope by a fraction of the order of their ratio. For nine equally spaced films with $h=20$ nm and $\sigma=0.5$ nm this ratio is $2/1500$, about 0.1\%, which is small beside the 1.3\% statistical error of the slope found below.

\section{A good curve with poor parameters}

Take $A=150$ nm, $B=12000$ nm$^2$/h, $\tau=0.40$ h and $\sigma=0.5$ nm. The coefficients are $c_0=-0.40$ h, $c_1=150/12000=0.0125$ h/nm and $c_2=1/12000=8.33\times10^{-5}$ h/nm$^2$. One synthetic experiment with nine films, equally spaced from 80 to 120 nm before noise, gives
\begin{equation}
\hat c_1=7.147\times10^{-3}\ \text{h/nm},\qquad
\hat c_2=1.132\times10^{-4}\ \text{h/nm}^2,
\end{equation}
and $\hat c_0=-0.169$ h. Equation~\eqref{recover} then yields $\hat B=1/\hat c_2=8832$ nm$^2$/h, $\hat A=\hat c_1/\hat c_2=63$ nm and $\hat\tau=0.17$ h. The weighted sum of squared residuals is 5.2 for $9-3=6$ degrees of freedom, so the curve is statistically acceptable. Yet $\hat A$ and $\hat\tau$ are less than half their true values.

The covariance matrix reveals what the residuals do not. Differentiating Eq.~\eqref{recover}, and using $c_1/c_2^2=AB$,
\begin{equation}
\delta B=-B^2\delta c_2,\qquad
\delta A=B\,\delta c_1-AB\,\delta c_2,\qquad
\delta\tau=-\delta c_0 .
\label{jac}
\end{equation}
At the true parameters, the full weighted covariance gives standard deviations of 139 nm for $A$, 4769 nm$^2$/h for $B$ and 0.32 h for $\tau$. Relative to the true values these are 92\%, 40\% and 81\%. The correlations are 0.999 between $A$ and $B$, 0.997 between $A$ and $\tau$, and 0.993 between $B$ and $\tau$. The three estimates move almost as one.

\section{Where the information went}

Expand the curve about the middle of the range,
\begin{equation}
t=b_0+b_1(x-x_m)+b_2(x-x_m)^2 .
\end{equation}
For $h\ll x_m+A/2$ the slope, and hence $\sigma_t$, is nearly constant. With symmetric points define
\begin{equation}
s_2=\sum_iu_i^2,\qquad s_4=\sum_iu_i^4,\qquad d=s_4-\frac{s_2^2}{N}.
\end{equation}
The normal matrix for $(g_0,g_1,g_2)$ is
\begin{equation}
\frac1{\sigma_t^2}
\begin{pmatrix}N&0&s_2\\0&s_2&0\\s_2&0&s_4\end{pmatrix}.
\end{equation}
The slope decouples. Eliminating $g_0$ from the curvature equation replaces $s_4$ by $d$. Since $b_1=g_1/h$ and $b_2=g_2/h^2$,
\begin{equation}
\operatorname{sd}(b_1)=\frac{\sigma_t}{\sqrt{s_2}\,h},\qquad
\operatorname{sd}(b_2)=\frac{\sigma_t}{\sqrt d\,h^2}.
\label{slopes}
\end{equation}
With $c_2=b_2$ and $\sigma_t=(A+2x_m)\sigma/B$, Eq.~\eqref{jac} gives
\begin{equation}
\boxed{\frac{\operatorname{sd}(B)}B
\simeq\frac{\sigma(A+2x_m)}{\sqrt d\,h^2}} .
\label{main}
\end{equation}
Within this narrow-range approximation, halving the range at fixed $N$, $x_m$ and $\sigma$ makes the relative error of $B$ four times larger.

For nine equally spaced points $s_2=3.75$ and $d=1.203$. The narrow range has $x_m=100$ nm and $h=20$ nm, so
\begin{equation}
\frac{\operatorname{sd}(B)}B\simeq
\frac{0.5\times350}{\sqrt{1.203}\times400}=0.399,
\end{equation}
against 0.397 from the full weighted matrix.

The other parameters inherit this error. Expanding the centred polynomial gives $c_1=b_1-2x_mb_2$ and $c_0=b_0-x_mb_1+x_m^2b_2$, hence
\begin{align}
\delta A&=B\,\delta b_1-B(A+2x_m)\,\delta b_2,\\
\delta\tau&=-\delta b_0+x_m\delta b_1-x_m^2\delta b_2 .
\end{align}
For small $h$ the $b_2$ terms, of order $h^{-2}$, dominate. They have the same sign as in $\delta B=-B^2\delta b_2$, which explains the positive correlations, and they give
\begin{equation}
\operatorname{sd}(A)\simeq(A+2x_m)\frac{\operatorname{sd}(B)}B,
\qquad
\operatorname{sd}(\tau)\simeq\frac{x_m^2}{B}\frac{\operatorname{sd}(B)}B .
\end{equation}
With the value 0.397 these are 139 nm and 0.33 h, close to the full results.

The growth rate at mid-range, $v=1/b_1$, does not contain the weak coefficient. Since $\sigma_t=b_1\sigma$,
\begin{equation}
\frac{\operatorname{sd}(v)}v=\frac{\operatorname{sd}(b_1)}{b_1}
\simeq\frac{\sigma}{\sqrt{s_2}\,h}=1.3\% .
\end{equation}
The same data that leave $B$ uncertain by 40\% fix the rate at 100 nm, 34.3 nm/h, to 1.3\%. They determine the combination $B/(A+2x_m)$ but hardly its separate parts.

The polynomial coefficients show the same degeneracy. The slope and curvature errors are uncorrelated at this order, so
\begin{align}
\operatorname{Var}(c_1)&=\sigma_t^2\left(\frac1{s_2h^2}+\frac{4x_m^2}{dh^4}\right),\\
\operatorname{Cov}(c_1,c_2)&=-\frac{2x_m\sigma_t^2}{dh^4}.
\end{align}
Dividing the squared covariance by the two variances gives
\begin{equation}
\rho^2=\frac{4x_m^2s_2}{4x_m^2s_2+dh^2},\qquad
1-\rho^2\simeq\frac{dh^2}{4x_m^2s_2}.
\end{equation}
The full matrix gives $\rho=-0.998$. To compare all three coefficients in one unit, use $c_kx_m^k$, which are times. A change proportional to $(x-x_m)^2$ moves them along $(1,-2,1)$. The principal standard deviations of the scaled covariance are 0.0028, 0.027 and 0.80 h, and the overlap of the last direction with $(1,-2,1)/\sqrt6$ is 0.99997. The poorly determined change is thus very nearly a parabola centred on the data.

\section{Two growth laws for one set of films}

The ambiguity can be displayed without noise. Double $B$ to 24000 nm$^2$/h and refit the other two coefficients to the true curve at the nine thicknesses. The result is $A=499$ nm and $\tau=0.80$ h. Between 80 and 120 nm the two growth laws differ by at most 0.36 nm at equal times, less than the error of a single measurement.

Nine measurements together distinguish somewhat better than one. When $c_2$ is displaced by $\Delta$ and the other coefficients are refitted, the minimum of the weighted sum rises by $\Delta^2/\operatorname{Var}(c_2)$. Doubling $B$ halves $c_2$, so the rise is $(0.5/0.397)^2=1.6$, below the 3.84 that marks a 95\% interval for one parameter. The growth laws nevertheless part on extrapolation. The alternative reaches 350 nm at 11.6 h, the original at 14.2 h. A process time taken from the narrow fit could be wrong by hours although the fit itself looks sound.

\section{A symmetric error bar also misleads}

The linear formula $\operatorname{sd}(B)=B^2\operatorname{sd}(c_2)$ raises a further difficulty when the error is large. In the synthetic experiment it gives $\pm2645$ nm$^2$/h, whereas at the true parameters it gives 4769. The factor $B^2$ explains most of the difference: $(8832/12000)^2=0.54$. An estimate that is too low also reports too small an error.

Let $\hat s$ be the standard deviation of $\hat c_2$ and $z=1.96$. A symmetric interval for $B$ contains the true value when
\begin{equation}
\left|\frac1{\hat c_2}-\frac1{c_2}\right|<\frac{z\hat s}{\hat c_2^2}
\quad\Longleftrightarrow\quad
|\hat c_2-c_2|<z\hat s\left|\frac{c_2}{\hat c_2}\right| .
\end{equation}
The factor $|c_2/\hat c_2|$ spoils the intended coverage. The remedy is to form the interval for $c_2$, whose error is nearly Gaussian, and invert its ends. Here $c_2$ lies between $4.68\times10^{-5}$ and $1.80\times10^{-4}$ h/nm$^2$, so $B$ lies between 5565 and 21387 nm$^2$/h. If the lower end for $c_2$ is zero or negative, the data set no finite upper bound on $B$.

In 40,000 synthetic experiments on the narrow range, the $c_2$ interval contained the true value in 94.7\% of cases and the symmetric interval for $B$ in 90.2\%. The fitted $c_2$ was negative or zero in 0.55\%; a Gaussian distribution predicts 0.59\%. The observed standard deviations of the coefficients agreed with Eq.~\eqref{cov} within 0.3\%, and their mean errors were below 0.02 standard deviations. The first-order covariance is therefore adequate here, even though its linear transfer to $B$ is not.

\section{Designing the thickness range}

Equation~\eqref{main} turns the diagnosis into a design rule, for independent gauge errors and a correct growth law. To reach a relative error $\epsilon$ in $B$,
\begin{equation}
h\simeq\left[\frac{\sigma(A+2x_m)}{\sqrt d\,\epsilon}\right]^{1/2}.
\end{equation}
For $\epsilon=0.10$ at $x_m=100$ nm with nine films this gives 39.9 nm; the full covariance gives 39.7 nm. The films should span about 60 to 140 nm. Keeping the narrow range, where the relative error is 0.397, instead requires $(0.397/0.10)^2\simeq16$ independent sets fitted together, because the error of $\hat c_2$ falls only as the square root of their number. The slope bias from noise in the regressor does not shrink on pooling: with sixteen sets and fixed weights it reaches about half a standard deviation of the mid-range slope, although the curvature, and hence $B$, is hardly affected. Averaging the separate values of $\hat B$ is no substitute, since $1/\hat c_2$ becomes very large when $\hat c_2$ is near zero.

Adding equally spaced films inside a fixed range is slower still. For large $N$ the averages of $u^2$ and $u^4$ tend to $1/3$ and $1/5$, so $d\simeq N(1/5-1/9)=4N/45$. Nine films lie above this limit ($d=1.203$ against 0.8), so a 10\% error takes about 210 equally spaced films rather than the 144 of sixteen repeated sets. Better placement reduces the error without extra films. Since $d/N$ is the variance of $u^2$, and $u^2$ lies between 0 and 1, $d$ cannot exceed $N/4$. That bound is reached with half the films at the centre and a quarter at each end. With nine films, five at the centre and two at each end give $d=4-16/9=2.22$, and Eq.~\eqref{main} falls from 40\% to 29\%, about the value for 21 equally spaced films, which have $d=2.24$. The price is that three distinct thicknesses cannot reveal a departure from the quadratic law.

The reaction-limited regime, $x_m\ll A$, is a second case in which $B$ can be hard to find. Because $h\le x_m$, Eq.~\eqref{main} implies a relative error of at least about $\sigma A/(\sqrt d\,x_m^2)$. Growth is then nearly linear in time. Unless $\sigma$ is well below $\sqrt d\,x_m^2/A$, even a range reaching almost to zero thickness gives mainly the ratio $B/A$.

Now spread nine films from 50 to 350 nm, with $N$ and $\sigma$ unchanged. Both the centre and the width of the range change. The expected standard deviations fall to 5.1 nm for $A$, 122 nm$^2$/h for $B$ and 0.020 h for $\tau$, or 3.4\%, 1.0\% and 5.1\%. One synthetic experiment gives $A=160\pm5$ nm, $B=12257\pm128$ nm$^2$/h and $\tau=0.44\pm0.02$ h. Its 95\% interval for $B$, 12011 to 12512 nm$^2$/h, narrowly misses the true 12000. About one interval in twenty should miss, so this single case does not contradict the covariance.

\section{What the covariance leaves out}

The parameters are round values in the rough regime of dry oxidation of silicon near 1000 $^\circ$C; in the larger unit, $B=0.012$ $\mu$m$^2$/h. Real furnace runs do not repeat their temperature perfectly. With rough activation energies of 1.2 eV for $B$ and 2.0 eV for $B/A$, an independent scatter of 0.5 K between runs raises the relative error of $B$ from 40\% to 48\% in the narrow range and from 1.0\% to 1.8\% in the wide one, if the weights still account for gauge noise alone. Real dry oxidation also starts faster than the model allows. As a deliberately strong example, take an excess rate decaying over 7 nm, with its amplitude set so that growth from a bare surface produces the whole of the assumed $\tau$. It biases the wide fit by $-0.29$ standard deviations in $B$ and $-0.50$ in $\tau$. This requires an initial excess of about 2500 nm/h, some thirty times $B/A$ and too fast to be realistic; with 300 nm/h both biases are below 0.1 standard deviations. In the narrow range, where all films are at least 80 nm thick, the biases are below 0.01 standard deviations. Extending the range downward therefore gains leverage but eventually samples growth that Eq.~\eqref{law} does not describe.

A gauge offset or scale error common to all films is invisible in the residuals. If the gauge reads $y=x+g$, substituting $x=y-g$ into Eq.~\eqref{law} gives
\begin{equation}
y^2+(A-2g)y=B\left(t+\tau+\frac{Ag-g^2}{B}\right).
\end{equation}
An offset of 0.5 nm lowers $A$ by 1 nm, raises $\tau$ by 0.006 h and leaves $B$ unchanged. If instead $y=qx$, multiplication of Eq.~\eqref{law} by $q^2$ gives
\begin{equation}
y^2+qAy=q^2B(t+\tau).
\end{equation}
A 1\% scale error shifts $B$ by 2\%, twice its statistical error in the wide range. Once the range is wide enough to identify the parameters, gauge calibration and furnace temperature can limit the accuracy of $B$ more than random thickness noise does. The numerical output lists the synthetic data and the fitted values.

\section*{Calculated quantities}
\begin{verbatim}
Inputs: A=150 nm, B=12000 nm^2/h, tau=0.40 h
B = 0.0120 um^2/h; thickness error = 0.50 nm; N=9
Effective initial thickness = 27.10 nm
True c0,c1,c2 (h, h/nm, h/nm^2) = -4.00000e-01 1.25000e-02 8.33333e-05
narrow: 80-120 nm, t=1.133-2.300 h
  sd A=138.59 nm, B=4769.2 nm^2/h, tau=0.3230 h
  relative sd A,B,tau = 92.39, 39.74, 80.74 %
  corr AB,Atau,Btau = 0.99947, 0.99655, 0.99337
  data t (h): 1.1333 1.2646 1.4000 1.5396 1.6833 1.8313 1.9833 2.1396 2.3000
  data x (nm): 80.0 85.5 90.4 95.4 100.8 104.4 109.7 114.3 119.9
  fitted c0,c1,c2: -1.69079e-01 7.14669e-03 1.13222e-04
  fit A=63.12+/-78.22 nm, tau=0.1691+/-0.3284 h
  fit B=8832.2+/-2645.3 nm^2/h, chi2=5.23
  95% c2 interval = 4.6758e-05 to 1.7969e-04 h/nm^2
  95% B interval = 5565 to 21387 nm^2/h
wide: 50-350 nm, t=0.433-14.183 h
  sd A=5.09 nm, B=122.1 nm^2/h, tau=0.0204 h
  relative sd A,B,tau = 3.39, 1.02, 5.10 %
  corr AB,Atau,Btau = 0.98548, 0.90704, 0.84335
  data t (h): 0.4333 1.3318 2.4646 3.8318 5.4333 7.2693 9.3396 11.6443 14.1833
  data x (nm): 50.5 87.5 125.2 161.5 200.1 237.0 275.9 312.9 350.5
  fitted c0,c1,c2: -4.35802e-01 1.30710e-02 8.15892e-05
  fit A=160.21+/-5.34 nm, tau=0.4358+/-0.0208 h
  fit B=12256.5+/-127.7 nm^2/h, chi2=6.37
  95% c2 interval = 7.9923e-05 to 8.3255e-05 h/nm^2
  95% B interval = 12011 to 12512 nm^2/h
narrow repeats: sd ratios = 1.0028 1.0028 1.0026 ; max bias=0.013 sd
  coverage: c2 interval 0.9474, symmetric B 0.9024
  c2<=0: observed 0.552 %, Gaussian 0.593 %
wide repeats: sd ratios = 0.9982 1.0014 1.0025 ; max bias=0.014 sd
s2=3.7500, d=1.203125; leading sd(B)/B=39.89 %
Rate at 100 nm=34.286 nm/h, relative sd=1.297 %
Narrow corr(c1,c2)=-0.998376; weak-direction overlap=0.999966
Scaled-coefficient principal sds (h): 0.00280 0.02662 0.80437
For 10% in B: half-width=39.66 nm or 16 narrow sets
Alternative A=498.53 nm, B=24000 nm^2/h, tau=0.8036 h
  max narrow mismatch=0.357 nm; time to 350 nm: 11.571 vs 14.183 h
Rough T=1273 K, scatter=0.5 K; energies B,B/A=1.2,2.0 eV
Initial excess rate=2467 nm/h, decay=7.0 nm
narrow: sd(B)/B with T scatter=48.09 %
  initial-growth bias A,B,tau (sd): -0.0050 -0.0047 -0.0057
wide: sd(B)/B with T scatter=1.77 %
  initial-growth bias A,B,tau (sd): -0.3374 -0.2853 -0.4975
Gauge +0.5 nm: A shift=-1.00 nm, tau shift=0.00623 h
Gauge scale +1.0%: B shift=2.01 %
\end{verbatim}
